## Appendix: Quenching the $D_{5/2}$ level of a model $^{40}\mathrm{Ca}^+$ ion with 854 nm light

### Problem

A model of the $^{40}\mathrm{Ca}^+$ ion has four nondegenerate levels. The stable lower levels $|S\rangle$, $|X\rangle$ and $|D\rangle$ stand for $S_{1/2}$, $D_{3/2}$ and $D_{5/2}$, and the excited level $|P\rangle$ stands for $P_{3/2}$. The level scheme and the decay parameters are assumed, so the results are those of the model. The level $|P\rangle$ decays at an assumed rate $\Gamma$, with $\Gamma/2\pi$ = 20 MHz. The assumed branching fractions into the lower levels are $b_S$ = 0.93, $b_X$ = 0.01 and $b_D$ = 0.06.

The $D$–$P$ transition has the wavelength $\lambda=2\pi c/\omega_0$ = 854 nm. A laser of intensity $I$ = 10 W/m², polarized along the transition dipole, drives this transition and no other. Its detuning $\Delta=\omega_L-\omega_0$ is given by $\Delta/2\pi$ = −15 MHz. The ion is at rest, the coupling is taken in the rotating-wave approximation, and the decay is described by a Lindblad equation.

1. Derive a master equation for the lower levels under weak excitation.
2. Find the Rabi frequency, the light shift of $|D\rangle$ and the scattering rate.
3. For an ion starting in $|D\rangle$, find the time at which the population of that level has fallen to $\eta$ = 0.001, and the final populations.
4. For an ion starting in $(|S\rangle+|D\rangle)/\sqrt2$, find the coherence after a pulse of length $t_p$ = 5 µs.
5. Compare the rates and the shift with those of the four-level master equation.

### Solution

#### 1. Elimination of the excited states

Divide the state space into a lower subspace $g$ and an excited subspace $e$, both of finite dimension. In a frame where the Hamiltonian is independent of time, write $H=H_g+H_e+V_++V_-$. Here $H_g$ and $H_e$ act within the subspaces, $V_+$ maps $g$ to $e$, and $V_-=V_+^\dagger$. The jump operators $L_k$ map $e$ to $g$ and have the unit $\mathrm{s}^{-1/2}$. The master equation is

$$
\dot\rho=-\frac{i}{\hbar}[H,\rho]+\sum_k\Big(L_k\rho L_k^\dagger-\tfrac12\{L_k^\dagger L_k,\rho\}\Big). \tag{1}
$$

Define on the excited subspace the non-Hermitian Hamiltonian

$$
H_{\rm NH}=H_e-\frac{i\hbar}{2}\sum_kL_k^\dagger L_k .
$$

With $\rho_{ge}=\rho_{eg}^\dagger$, the blocks of Eq. (1) are

$$
i\hbar\dot\rho_{eg}=H_{\rm NH}\rho_{eg}-\rho_{eg}H_g+V_+\rho_{gg}-\rho_{ee}V_+, \tag{2}
$$

$$
i\hbar\dot\rho_{ee}=H_{\rm NH}\rho_{ee}-\rho_{ee}H_{\rm NH}^\dagger+V_+\rho_{ge}-\rho_{eg}V_-, \tag{3}
$$

$$
i\hbar\dot\rho_{gg}=[H_g,\rho_{gg}]+V_-\rho_{eg}-\rho_{ge}V_++i\hbar\sum_kL_k\rho_{ee}L_k^\dagger. \tag{4}
$$

The elimination rests on four premises:

- The smallest eigenvalue $\Gamma_0$ of $\sum_kL_k^\dagger L_k$ on $e$ is positive. The eigenvalues of $H_{\rm NH}$ then have imaginary parts of at most $-\hbar\Gamma_0/2$, and $H_{\rm NH}$ is invertible.
- The excitation is weak: $\epsilon=2\lVert V_+\rVert/\hbar\Gamma_0\ll1$.
- The lower levels evolve slowly: $\lVert H_g\rVert$ is at most of order $\epsilon^2\hbar\Gamma_0$.
- The system starts in $g$, and the times of interest satisfy $t\gg1/\Gamma_0$.

Equations (2) and (3) describe damped, driven quantities, with $\rho_{eg}$ of order $\epsilon$ and $\rho_{ee}$ of order $\epsilon^2$. By Eq. (4), $\rho_{gg}$ changes at a rate of order $\epsilon^2\Gamma_0$, and after the initial transient the other blocks follow it at that rate. The time derivative and the terms $\rho_{eg}H_g$ and $\rho_{ee}V_+$ in Eq. (2) are therefore of order $\epsilon^3$, and the derivative in Eq. (3) is of order $\epsilon^4$. To leading order,

$$
\rho_{eg}=-A\rho_{gg},\qquad \rho_{ee}=A\rho_{gg}A^\dagger,\qquad A=H_{\rm NH}^{-1}V_+ . \tag{5}
$$

The second expression makes the right side of Eq. (3) vanish, because $H_{\rm NH}A=V_+$ and $A^\dagger H_{\rm NH}^\dagger=V_-$. This solution is unique, since $H_{\rm NH}$ and $H_{\rm NH}^\dagger$ have no eigenvalue in common.

Inserting Eq. (5) into Eq. (4) gives

$$
\dot\rho_{gg}=-\frac{i}{\hbar}\Big[(H_g-V_-A)\rho_{gg}-\rho_{gg}(H_g-V_-A)^\dagger\Big]+\sum_kL_kA\,\rho_{gg}\,A^\dagger L_k^\dagger .
$$

The anti-Hermitian part of $V_-A$ follows from the identity

$$
H_{\rm NH}^{-1}-(H_{\rm NH}^{-1})^\dagger=i\hbar\,(H_{\rm NH}^{-1})^\dagger\sum_kL_k^\dagger L_k\,H_{\rm NH}^{-1}.
$$

Hence $H_g-V_-A=H_{\rm eff}-\frac{i\hbar}{2}\sum_kL_{k,\rm eff}^\dagger L_{k,\rm eff}$, with the effective operators

$$
\boxed{H_{\rm eff}=H_g-\tfrac12V_-\Big[H_{\rm NH}^{-1}+(H_{\rm NH}^{-1})^\dagger\Big]V_+,\qquad L_{k,\rm eff}=L_kH_{\rm NH}^{-1}V_+ .} \tag{6}
$$

To second order in $\epsilon$, the lower levels thus obey a Lindblad equation of their own:

$$
\dot\rho_{gg}=-\frac{i}{\hbar}[H_{\rm eff},\rho_{gg}]+\sum_k\Big(L_{k,\rm eff}\,\rho_{gg}L_{k,\rm eff}^\dagger-\tfrac12\{L_{k,\rm eff}^\dagger L_{k,\rm eff},\rho_{gg}\}\Big). \tag{7}
$$

#### 2. Light shift and scattering rate

Choose a frame that removes the free evolution of each lower level and in which $|P\rangle$ rotates at $\omega_L$ relative to $|D\rangle$. Each jump operator connects one pair of levels and acquires a phase that cancels in Eq. (1). With a real Rabi frequency $\Omega$ and $k=S,X,D$,

$$
H_g=0,\quad H_e=-\hbar\Delta|P\rangle\langle P|,\quad V_+=\frac{\hbar\Omega}{2}|P\rangle\langle D|,\quad L_k=\sqrt{b_k\Gamma}\,|k\rangle\langle P| .
$$

Then $H_{\rm NH}=-\hbar(\Delta+i\Gamma/2)|P\rangle\langle P|$, and Eq. (6) gives

$$
H_{\rm eff}=\hbar\delta\,|D\rangle\langle D|,\qquad L_{k,\rm eff}=-\frac{\sqrt{b_k\Gamma}\,\Omega}{2\Delta+i\Gamma}\,|k\rangle\langle D| .
$$

Jumps from $|D\rangle$ to $|k\rangle$ occur at the rate $b_kR$. The light shift $\delta$ and the scattering rate $R$ are

$$
\delta=p\Delta,\qquad R=p\Gamma,\qquad p=\frac{\Omega^2}{4\Delta^2+\Gamma^2}, \tag{8}
$$

where $p=\rho_{PP}/\rho_{DD}$ by Eq. (5).

For a field amplitude $E_0$ and a dipole matrix element $d$, we have $\Omega=dE_0/\hbar$ and $I=\varepsilon_0cE_0^2/2$. The rate of spontaneous electric-dipole emission in free space, $b_D\Gamma=\omega_0^3d^2/(3\pi\varepsilon_0\hbar c^3)$, fixes $d$. Eliminating $d$ and $E_0$ gives

$$
\Omega^2=\frac{3\lambda^3\,b_D\Gamma\,I}{2\pi hc}.
$$

The factors are $\lambda^3$ = 6.23 × 10⁻¹⁹ m³, $b_D\Gamma$ = 7.54 × 10⁶ s⁻¹, $I$ = 10 W/m² and $hc$ = 1.99 × 10⁻²⁵ J m. They yield $\Omega^2$ = 1.13 × 10¹⁴ s⁻², or $\Omega/2\pi$ = 1.69 MHz. The expansion parameter is $\epsilon=\Omega/\Gamma$ = 0.0845.

With $\Gamma$ = 1.26 × 10⁸ s⁻¹ and $\Delta$ = −9.42 × 10⁷ s⁻¹, Eq. (8) gives

- $p$ = (1.13 × 10¹⁴ s⁻²)/(5.13 × 10¹⁶ s⁻²) = 0.00220,
- $\delta/2\pi$ = 0.00220 × (−15 MHz) = **−33.0 kHz**,
- $R$ = 0.00220 × (1.26 × 10⁸ s⁻¹) = **2.76 × 10⁵ s⁻¹**.

The negative detuning lowers the level $|D\rangle$.

#### 3. Quenching time and final populations

The diagonal elements of Eq. (7) are

$$
\dot\rho_{DD}=-\gamma\rho_{DD},\qquad \dot\rho_{SS}=b_SR\,\rho_{DD},\qquad \dot\rho_{XX}=b_XR\,\rho_{DD},
$$

with $\gamma=(1-b_D)R$, because a jump back to $|D\rangle$ leaves its population unchanged. The quenching rate is $\gamma$ = 2.60 × 10⁵ s⁻¹. From $\rho_{DD}=e^{-\gamma t}$, the required time is

$t_q=\ln(1/\eta)/\gamma$ = 6.91/(2.60 × 10⁵ s⁻¹) = **26.6 µs**.

This is long compared with $1/\Gamma$ = 7.96 ns, as the fourth premise requires. At fixed intensity, Eq. (8) gives the largest rate at $\Delta=0$, where the shift vanishes and $t_q$ shortens to 8.18 µs.

Integrating the other two equations to $t\to\infty$ gives $\rho_{kk}=b_k/(1-b_D)$, that is, $\rho_{SS}$ = **0.9894** and $\rho_{XX}$ = **0.0106**. The population left in $|X\rangle$ exceeds $\eta$, and a longer pulse does not remove it, since the laser does not couple to that level.

#### 4. Decay of the coherence

The $DS$ element of Eq. (7) is

$$
\dot\rho_{DS}=-\Big(i\delta+\frac R2\Big)\rho_{DS},\qquad \rho_{DS}(0)=\tfrac12 .
$$

After the pulse, the contrast is $2|\rho_{DS}|=e^{-Rt_p/2}$ = **0.501** and the phase is $\arg\rho_{DS}=-\delta t_p$ = **1.04 rad**.

The damping rate splits as $R/2=\gamma/2+b_DR/2$. The first part comes from the loss of population. The second comes from $L_{D,\rm eff}\propto|D\rangle\langle D|$, which dephases $|D\rangle$ relative to $|S\rangle$ without transferring population.

#### 5. Comparison with the four-level equation

Without elimination, Eqs. (2)–(4) contain the closed set

$$
\dot\rho_{PD}=\Big(i\Delta-\frac\Gamma2\Big)\rho_{PD}-\frac{i\Omega}{2}(\rho_{DD}-\rho_{PP}),
$$

$$
\dot\rho_{PP}=w-\Gamma\rho_{PP},\qquad \dot\rho_{DD}=-w+b_D\Gamma\rho_{PP},
$$

where $w=-\Omega\,\mathrm{Im}\,\rho_{PD}$. For a solution proportional to $e^{-\kappa t}$ with real $\kappa$, the first equation gives $w=W(\rho_{DD}-\rho_{PP})$, with

$$
W=\frac{\Omega^2(\Gamma-2\kappa)}{(\Gamma-2\kappa)^2+4\Delta^2}.
$$

The two population equations then have a nonzero solution if

$$
\kappa\,(\Gamma-\kappa+2W)=(1-b_D)\,\Gamma W. \tag{9}
$$

The quenching rate is the root that vanishes with $\Omega$. At order $\Omega^2$ it equals $\gamma$.

The coherences with $|S\rangle$ form a second closed set. With $a=\Delta+i\Gamma/2$,

$$
i\dot\rho_{DS}=\frac\Omega2\rho_{PS},\qquad i\dot\rho_{PS}=\frac\Omega2\rho_{DS}-a\rho_{PS}.
$$

Solutions proportional to $e^{-izt}$ require $z(z+a)=\Omega^2/4$. With the principal square root, the slow solution is

$$
z=\frac a2\left(\sqrt{1+\Omega^2/a^2}-1\right), \tag{10}
$$

whose leading term is $\Omega^2/4a=\delta-iR/2$. Solving Eq. (9) numerically and evaluating Eq. (10) gives the last column of the table.

| Quantity | Effective operators | Four-level equation |
|---|---|---|
| Quenching rate, $\gamma$ or $\kappa$ (s⁻¹) | 2.598 × 10⁵ | 2.588 × 10⁵ |
| Damping of the coherence, $R/2$ or $-\mathrm{Im}\,z$ (s⁻¹) | 1.382 × 10⁵ | 1.377 × 10⁵ |
| Light shift, $\delta/2\pi$ or $\mathrm{Re}\,z/2\pi$ (kHz) | −32.99 | −33.01 |

For the stated parameters, the effective operators reproduce all three quantities to better than 1 percent.